\section*{Strain shift of the conduction edge in InGaAs on GaAs}

\section*{Problem}

A layer of In$_{0.2}$Ga$_{0.8}$As is grown on a thick (001) GaAs substrate. The growth is pseudomorphic: the layer adopts the in-plane lattice constant of the substrate without forming misfit dislocations. Its upper surface is free. Use these rough typical values near 300 K, and interpolate linearly between the two compounds.

\begin{center}
\begin{tabular}{lcccc}
 & $a$ (nm) & $C_{11}$ (GPa) & $C_{12}$ (GPa) & $a_c$ (eV)\\
GaAs & 0.56533 & 122 & 57 & $-7.2$\\
InAs & 0.60583 & 83 & 45 & $-5.1$
\end{tabular}
\end{center}

Here $a$ is the lattice constant of the free crystal, $C_{11}$ and $C_{12}$ are elastic stiffnesses, and $a_c$ is the hydrostatic deformation potential of the $\Gamma$ conduction edge: its energy change per unit relative change of volume.

\begin{enumerate}
\item Find the strain in the plane and along the growth direction.
\item Explain why, to first order, the $\Gamma$ conduction edge responds only to the change of volume.
\item Calculate the shift of this edge relative to the same alloy without strain. Does the edge move up or down?
\item Estimate how far the answer can be trusted.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Strain is measured from the layer's own free lattice constant, not from that of the substrate. Count tension as positive.
\item The substrate fixes two lattice directions. Nothing pushes on the free surface, so the stress along the third vanishes. That condition gives the third strain.
\item The relative volume change is, to first order, the sum of the three normal strains.
\item Write the most general linear dependence of a single energy level on the strain components. Then ask what rotations that leave the crystal unchanged do to the coefficients.
\item Keep the signs of both $a_c$ and the strain until the last line.
\end{enumerate}

\section*{Solution}

\subsection*{1. The two strains}

Let $x=0.2$ be the indium fraction. Linear interpolation of the lattice constant gives
\begin{equation}
a_L=0.2(0.60583)+0.8(0.56533)=0.57343\ \text{nm}.
\end{equation}
In the same way, $C_{11}=114.2$ GPa, $C_{12}=54.6$ GPa and $a_c=-6.78$ eV.

Take $z$ along [001], and $x,y$ along the cubic axes in the plane. The substrate is thick enough to remain unstrained, so the layer's in-plane lattice constant becomes $a_S=0.56533$ nm. Hence
\begin{equation}
\varepsilon_{xx}=\varepsilon_{yy}\equiv\varepsilon
=\frac{a_S-a_L}{a_L}
=\frac{-0.00810}{0.57343}=-1.413\,\%.
\end{equation}
The negative sign means compression: the free alloy is larger than GaAs and has to be squeezed to fit.

For the vertical strain, use the elastic energy per volume of a cubic crystal,
\begin{align}
U={}&\tfrac12 C_{11}(\varepsilon_{xx}^2+\varepsilon_{yy}^2+\varepsilon_{zz}^2)
+C_{12}(\varepsilon_{xx}\varepsilon_{yy}+\varepsilon_{yy}\varepsilon_{zz}+\varepsilon_{zz}\varepsilon_{xx})\nonumber\\
&+2C_{44}(\varepsilon_{xy}^2+\varepsilon_{yz}^2+\varepsilon_{xz}^2).
\end{align}
The substrate fixes $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ and $\varepsilon_{xy}=0$. The other components adjust to minimize $U$. Since $C_{44}>0$, the shear terms are smallest at $\varepsilon_{xz}=\varepsilon_{yz}=0$. What remains is
\begin{equation}
U=C_{11}\varepsilon^2+\tfrac12C_{11}\varepsilon_{zz}^2
+C_{12}\varepsilon^2+2C_{12}\varepsilon\,\varepsilon_{zz}.
\end{equation}
Its derivative with respect to $\varepsilon_{zz}$ is the vertical stress, which must vanish at a free surface:
\begin{equation}
\sigma_{zz}=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon=0
\quad\Longrightarrow\quad
\varepsilon_{zz}=-2\frac{C_{12}}{C_{11}}\varepsilon .
\end{equation}
The second derivative is $C_{11}>0$, so this is a minimum. With $C_{12}/C_{11}=0.4781$,
\begin{equation}
\varepsilon_{zz}=-2(0.4781)(-1.413\,\%)=+1.351\,\%.
\end{equation}
The layer becomes taller as it is squeezed sideways.

\subsection*{2. Why the volume change is what counts}

The relative volume of the strained cell is
\begin{equation}
\frac{V}{V_0}=(1+\varepsilon)^2(1+\varepsilon_{zz})
=1+2\varepsilon+\varepsilon_{zz}+\text{terms of second order}.
\end{equation}
The first-order change is therefore the trace of the strain,
\begin{equation}
\operatorname{Tr}\varepsilon=2\varepsilon+\varepsilon_{zz}
=2\varepsilon\left(1-\frac{C_{12}}{C_{11}}\right).
\label{trace}
\end{equation}
But the layer is not squeezed equally from all sides, and its change of shape might also move the edge. Symmetry excludes this in first order.

The $\Gamma$ conduction edge is a single level apart from spin. Strain is unchanged by time reversal, so it cannot split the spin pair at $\Gamma$. The level's energy is then an ordinary function of strain, and its linear part has the form
\begin{equation}
\Delta E_c=\sum_{ij}D_{ij}\varepsilon_{ij},\qquad D_{ij}=D_{ji}.
\end{equation}
Treat the random alloy as an average crystal with the symmetry of zinc blende. Rotating the strain by a symmetry operation of the unstrained crystal gives the same physical situation seen from another direction, so $\Delta E_c$ must not change.

A half-turn about $z$ reverses $x$ and $y$. It changes the signs of $\varepsilon_{xz}$ and $\varepsilon_{yz}$, so $D_{xz}=D_{yz}=0$. A half-turn about $x$ reverses $\varepsilon_{xy}$, so $D_{xy}=0$. A rotation by one third of a turn about [111] permutes the three axes cyclically, so $D_{xx}=D_{yy}=D_{zz}\equiv D$. Thus
\begin{equation}
\Delta E_c=D(\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz}).
\end{equation}
For equal strains in all directions this is $D$ times the relative volume change, which is the definition of $a_c$. Hence $D=a_c$.

The argument fails for the valence top, where several states share one energy. Strain then acts as a matrix among these states, and a change of shape can split them in first order.

\paragraph{A model that shows the mechanism.}
Place one $s$ and three $p$ orbitals on each of the two atoms in the cell, and let neighbouring atoms be coupled by hopping energies that vary as $1/d^2$, where $d$ is the bond length. The four bonds point along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. Under the strain of our layer all four keep a common length, with
\begin{equation}
\frac{d^2}{d_0^2}=\frac{2(1+\varepsilon)^2+(1+\varepsilon_{zz})^2}{3}
=1+\tfrac23\operatorname{Tr}\varepsilon+\text{second order}.
\label{bond}
\end{equation}
The bond vectors still add to zero, so at $\Gamma$ the $s$ orbitals do not mix with the $p$ orbitals. Let the two $s$ energies have mean $\bar E$ and half-difference $\Delta$, and let $h$ be the $s$--$s$ hopping energy per bond. The four bonds add up to a coupling $4h$, and the upper level of the resulting $2\times2$ matrix is
\begin{equation}
E_c=\bar E+\sqrt{\Delta^2+16h^2}.
\end{equation}
Since $h\propto1/d^2$, equation (\ref{bond}) gives $\delta h/h=-\frac23\operatorname{Tr}\varepsilon$. Therefore
\begin{equation}
\delta E_c=\frac{16h\,\delta h}{\sqrt{\Delta^2+16h^2}}
=-\frac23\,\frac{16h^2}{\sqrt{\Delta^2+16h^2}}\operatorname{Tr}\varepsilon .
\end{equation}
The coefficient is negative. The conduction state is the antibonding combination, and shorter bonds strengthen the coupling that pushes it up.

Choose round model values: $s$ energies $-11.5$ and $-19.0$ eV, and $h=-1.7$ eV. Then $\Delta=3.75$ eV, $4h=-6.8$ eV, and the coefficient is $-3.97$ eV. This is not a prediction for InGaAs, for which we keep the given $a_c$; the model serves to show the symmetry and the sign of the bonding contribution. It holds the orbital energies fixed, whereas an absolute $a_c$ also contains the shift of the average crystal potential with volume.

The model also separates shape from volume. For the traceless strain $\varepsilon_{xx}=\varepsilon_{yy}=-t$, $\varepsilon_{zz}=2t$,
\begin{equation}
\frac{d^2}{d_0^2}=\frac{2(1-t)^2+(1+2t)^2}{3}=1+2t^2 .
\end{equation}
No linear term is left, so the conduction level moves in second order. The full eight-orbital matrix was diagonalized with $p$ energies $-5.5$ and $-9.0$ eV and hopping energies of $1.8$ eV ($sp\sigma$), $2.8$ eV ($pp\sigma$) and $-0.8$ eV ($pp\pi$). Doubling $t$ from 0.001 to 0.002 multiplied the conduction shift by 4.000 and the valence splitting by 2.004, as expected for a quadratic and a linear effect.

\subsection*{3. The shift}

Equation (\ref{trace}) and $D=a_c$ give
\begin{equation}
\boxed{\Delta E_c=2a_c\,\varepsilon\left(1-\frac{C_{12}}{C_{11}}\right)}
\label{result}
\end{equation}
and, with the numbers inserted,
\begin{align}
\Delta E_c&=2(-6.78\ \text{eV})(-0.01413)(1-0.4781)\nonumber\\
&=+0.100\ \text{eV}=+1.60\times10^{-20}\ \text{J}.
\end{align}
Two negative factors, the deformation potential and the compressive strain, make the shift positive. The edge moves up.

\paragraph{Reading the elastic factor.}
The in-plane compression alone would reduce the volume by $2|\varepsilon|=2.83\,\%$. Vertical expansion returns the fraction $C_{12}/C_{11}$ of this, nearly half, and leaves a reduction of 1.47\,\%. Two other situations, treated to the same linear order, show what the free surface does:
\begin{itemize}
\item If the layer could not expand vertically, then $\varepsilon_{zz}=0$, the trace would be $2\varepsilon$ and the shift 0.192 eV.
\item If the alloy were compressed equally from all sides to the lattice constant of GaAs, the trace would be $3\varepsilon$ and the shift 0.287 eV.
\end{itemize}
Neither describes a layer with a free surface. A cubic crystal is stable only if $C_{11}>C_{12}$, so the factor $1-C_{12}/C_{11}$ is positive: vertical expansion cannot reverse the sign of the volume change.

\paragraph{The limit of little indium.}
For small $x$, the strain is $\varepsilon\approx-x(a_{\text{InAs}}-a_{\text{GaAs}})/a_{\text{GaAs}}$, and the other quantities take their GaAs values:
\begin{align}
\Delta E_c&\approx -2a_c^{\text{GaAs}}\,
\frac{a_{\text{InAs}}-a_{\text{GaAs}}}{a_{\text{GaAs}}}
\left(1-\frac{C_{12}}{C_{11}}\right)_{\text{GaAs}}x\nonumber\\
&=2(7.2\ \text{eV})\frac{0.04050}{0.56533}\left(1-\frac{57}{122}\right)x
=(0.55\ \text{eV})\,x .
\end{align}
At $x=0.2$ this line gives 0.110 eV, one tenth above the full result. Most of the difference comes from $a_c$, whose magnitude falls from 7.2 to 6.78 eV; the changes in the elastic factor and in the denominator of the strain supply the rest.

\paragraph{What the shift is not.}
The 0.100 eV is measured from the edge of the unstrained alloy, on the absolute energy scale to which $a_c$ refers. It is not the change of the band gap, because strain also moves and splits the valence edge. Nor is it the conduction-band offset to GaAs, which contains in addition the line-up of the two unstrained crystals. For a fixed unstrained line-up with the alloy edge below that of GaAs, the upward shift makes the electron well shallower.

\subsection*{4. How far to trust it}

\paragraph{The deformation potential.}
An absolute deformation potential is hard to determine, because the energy of a band edge must be compared between crystals of different volume. If $a_c$ is uncertain by 1 eV, the shift is uncertain by
\begin{equation}
(1\ \text{eV})\,|\operatorname{Tr}\varepsilon|\approx 15\ \text{meV}.
\end{equation}
This is the largest of the parameter and nonlinearity errors estimated here, and 1 eV is not a generous allowance: published absolute values of $a_c$ for GaAs run from roughly $-6$ to $-9$ eV or beyond, and sets for the two compounds at these extremes give shifts from about 0.08 to 0.13 eV. The answer is about $0.10$ eV for the given table, with an uncertainty of a few hundredths of an eV for the real alloy. The third decimal above is arithmetic, not knowledge of the material.

\paragraph{The stiffnesses.}
Using those of GaAs for the alloy changes the elastic factor from $1-0.478$ to $1-57/122=0.533$ and raises the shift by 2.1 meV. The result depends on the ratio of two stiffnesses, which differs less between the compounds than the stiffnesses themselves.

\paragraph{Finite strain.}
The full volume change is $-1.492\,\%$, against $-1.474\,\%$ from the trace. If $a_c=dE_c/d\ln V$ is taken as constant over the whole compression, integration gives $\Delta E_c=a_c\ln(V/V_0)$, which is 2.0 meV above the linear result. In the orbital model, the full shift is 0.991 times the linear one; the same relative change here would be $-0.9$ meV. The two estimates differ in sign, and both keep the vertical strain of linear elasticity, whose own finite-strain correction is of similar size. They indicate a nonlinearity of a few meV but do not supply a correction.

\paragraph{A real channel.}
InGaAs layers with about this indium content, roughly 10 nm thick, serve as electron channels in pseudomorphic high-electron-mobility transistors. The parameters used here are typical of that case. Such a channel is buried, but if the layers above it are lattice-matched to the substrate and end in a free surface, the vertical stress is still zero and the strain result carries over. Two features of a real channel matter more than the small corrections above. The first is confinement. In a flat well of width $L$ between hard walls, the lowest state holds half a wavelength, so its wave number is $\pi/L$. With a rough effective mass $m=0.06\,m_e$ and $L=10$ nm,
\begin{equation}
E_1=\frac{\hbar^2\pi^2}{2mL^2}\approx 60\ \text{meV}.
\end{equation}
In the parabolic effective-mass model this is an upper bound for a flat well with finite barriers. The hard-wall state, continued as zero into the barriers, is an allowed trial function with this same energy, and the true ground state cannot lie above it. Finite barriers matter: for heights of 0.09 to 0.15 eV, roughly those of GaAs barriers, and a barrier mass of $0.067\,m_e$, the same model puts the level at only about 25 to 30 meV. Higher AlGaAs barriers raise it somewhat. These values are for a flat, nearly empty well. In a working transistor the electrons and the donors that supply them tilt the band edge across the channel, and the lowest level can then lie much farther above the lowest point of the edge, so the flat-well values should not be used there. Confinement raises the lowest electron level above the band edge; it is not part of the strain shift, although a measured transition energy contains both. The second feature is that the layer may not remain coherent. Strain energy grows with thickness, and a layer that is too thick lowers it by forming misfit dislocations. For this misfit the Matthews--Blakeslee force balance puts the equilibrium limit near 6 nm for a layer with a free surface and near 15 nm for a buried one, so 10 nm lies within it only for the buried channel. Grown layers can stay coherent somewhat beyond these limits because dislocations form slowly.

\section*{Variation 1: a partly relaxed layer}

\textit{Dislocations have removed 10\,\% of the misfit, equally along both in-plane directions. What is the average shift of the conduction edge?}

Let $R$ be the relaxed fraction. The in-plane lattice constant has moved from $a_S$ towards $a_L$:
\begin{equation}
a_\parallel=a_S+R(a_L-a_S).
\end{equation}
The remaining strain is
\begin{equation}
\varepsilon_R=\frac{a_\parallel-a_L}{a_L}
=\frac{(a_S-a_L)-R(a_S-a_L)}{a_L}=(1-R)\,\varepsilon .
\end{equation}
The surface is still free, so the elastic factor in (\ref{result}) is unchanged and
\begin{equation}
\Delta E_c(R)=(1-R)\,\Delta E_c(0).
\end{equation}
For $R=0.1$ the shift falls by 10 meV, from 0.100 to 0.090 eV. Each per cent of relaxation costs 1 meV, and at $R=1$ the shift is gone, as it must be for a layer with its own free lattice constant. The result is an average: close to a dislocation the strain is not uniform, and the local edge differs from it.

\section*{Variation 2: cooling to 77 K}

\textit{The coherent layer is cooled from 300 K to 77 K. Take constant expansion coefficients of $5.7\times10^{-6}$ K$^{-1}$ for GaAs and $4.5\times10^{-6}$ K$^{-1}$ for InAs, both rough values, and hold $a_c$ and the stiffnesses fixed. How does the strain shift change?}

The interpolated coefficient of the alloy is
\begin{equation}
\alpha_L=0.2(4.5\times10^{-6})+0.8(5.7\times10^{-6})=5.46\times10^{-6}\ \text{K}^{-1}.
\end{equation}
Since $\varepsilon=a_S/a_L-1$, a temperature change $\delta T$ alters the strain by
\begin{equation}
\delta\varepsilon=\frac{a_S}{a_L}\left(\frac{\delta a_S}{a_S}-\frac{\delta a_L}{a_L}\right)
=\frac{a_S}{a_L}(\alpha_S-\alpha_L)\,\delta T .
\end{equation}
With $\delta T=-223$ K,
\begin{equation}
\delta\varepsilon=0.986\,(0.24\times10^{-6})(-223)=-5.3\times10^{-5}.
\end{equation}
GaAs shrinks slightly more than the free alloy would, so the compression increases. The shift is proportional to $\varepsilon$, and it grows by the fraction $5.3\times10^{-5}/0.01413=0.37\,\%$, or 0.37 meV. This is far below the uncertainty from $a_c$, so the 300 K strain shift can be used at 77 K under the stated assumptions. The band edges also move with temperature in the unstrained alloy; that movement is separate from the strain shift and is not included here.

The numerical output below lists the main material values and results of this sheet.

\section*{Values computed for the example and the checks}
\begin{verbatim}
In fraction x: 0.2
GaAs: lattice constant 0.56533 nm, a_c -7.20 eV
GaAs: C11 122.0 GPa, C12 57.0 GPa
InAs: lattice constant 0.60583 nm, a_c -5.10 eV
InAs: C11 83.0 GPa, C12 45.0 GPa
alloy: lattice constant 0.57343 nm, a_c -6.78 eV
alloy: C11 114.2 GPa, C12 54.6 GPa
alloy C12/C11: 0.4781
in-plane strain: -1.413 %
strain along [001], formula: 1.351 %
strain along [001], energy minimum: 1.351 %
strain trace: -1.474 %
full relative volume change: -1.492 %
conduction-edge shift: +0.1000 eV = +1.602e-20 J
shift from energy minimum: +0.1000 eV
wrong shift with trace 2*e_par: +0.192 eV
wrong shift with trace 3*e_par: +0.287 eV
sp3 model: s weight of conduction level 1.0000
sp3 model: hydrostatic coefficient -3.97 eV
sp3 model, traceless strain doubled from t = 0.001 to 0.002:
  conduction shift grows by factor 4.000
  valence splitting grows by factor 2.004
sp3 model: full shift / linear shift 0.9909
Changes of the edge shift:
  a_c uncertain by 1 eV: +/- 14.7 meV
  GaAs stiffnesses for the alloy: +2.1 meV
  logarithm of volume ratio: +2.0 meV
  sp3 nonlinearity, scaled: -0.9 meV
  10 % of misfit relaxed: -10.0 meV
  expansion coefficient GaAs: 5.7e-06 1/K
  expansion coefficient InAs: 4.5e-06 1/K
  cooling from 300 K to 77 K: +0.37 meV
Layer width 10 nm, mass 0.06 m_e:
  hard-wall confinement energy: 62.7 meV
\end{verbatim}
